\section*{Self-Consistent Conductivity of a Polycrystal with One Good Axis}

\section*{Question}

A polycrystalline semiconductor film consists of one material whose conductivity tensor $\mathsf S$ has principal values $(s_1,s_2,s_3)=(a,b,b)$, with $a=10$ and $b=1$ S/cm. The grains are equiaxed, with independent, uniformly random orientations. The film is many grains wide in every direction. Ohm's law $\mathbf J=\mathsf S\mathbf E$ holds locally, and contacts between grains are perfect unless stated otherwise. The effective conductivity $s$ is defined by $\langle\mathbf J\rangle=s\langle\mathbf E\rangle$, where the brackets denote a volume average.

\begin{enumerate}
\item[(a)] A sphere with tensor $\mathsf S$ lies in a uniform medium of conductivity $s$, in a field that tends to $\mathbf E_0$ far away. Find the field inside.
\item[(b)] Treat every grain as such a sphere and obtain a closed condition for $s$.
\item[(c)] Show that it has one positive root. Find this root for $(a,b,b)$, evaluate it, and discuss its limits and sensitivity to $a$ and $b$.
\item[(d)] How strong is the field along and across the good axis of a grain? Relate the former to $s$.
\item[(e)] Derive bounds on $s$ that do not use the approximation of (b), and judge that approximation.
\item[(f)] Estimate $s$ for grains twice as long along the good axis as across it, and for a film one flat grain thick.
\item[(g)] The grains are 50 nm in size and the film is 500 nm thick. Estimate the effect of depleted grain boundaries at 300 K with barriers of 0.05 and 0.10 eV, for carrier density $n=5\times10^{19}$ cm$^{-3}$ and relative permittivity 100. Set the result beside a real oxide.
\end{enumerate}

\section*{Model answers}

\subsection*{(a) One grain in the effective medium}

In a steady state $\nabla\cdot\mathbf J=0$ and $\mathbf E=-\nabla\phi$. For a sphere of radius $R$, try a uniform field $\mathbf F$ inside and a dipole outside:
\begin{equation}
\phi_{\rm in}=-\mathbf F\cdot\mathbf r,\qquad
\phi_{\rm out}=-\mathbf E_0\cdot\mathbf r+\frac{\mathbf p\cdot\mathbf r}{r^3}.
\end{equation}
Inside, the current is uniform and has no divergence. Outside, both terms satisfy Laplace's equation. Continuity of $\phi$ at $\mathbf r=R\mathbf n$, for every unit vector $\mathbf n$, gives
\begin{equation}
\mathbf F=\mathbf E_0-\mathbf p/R^3 .
\end{equation}
Since $-\partial_r\phi_{\rm out}=\mathbf n\cdot(\mathbf E_0+2\mathbf p/R^3)$ at the surface, continuity of the normal current requires
\begin{align}
\mathsf S\mathbf F&=s\mathbf E_0+2s\,\mathbf p/R^3
=s\mathbf E_0+2s(\mathbf E_0-\mathbf F),\\
\mathbf F&=3s(\mathsf S+2s)^{-1}\mathbf E_0. \label{field}
\end{align}
The dipole follows by subtraction:
\begin{equation}
\mathbf p/R^3=\mathbf E_0-\mathbf F=(\mathsf S-s)(\mathsf S+2s)^{-1}\mathbf E_0 .
\end{equation}
No alignment of $\mathbf E_0$ with the crystal axes was assumed. The solution is unique: the difference of two solutions has no applied field, so its dissipation equals a surface integral at infinity. That integral vanishes, and positive conductivities then force the difference field to be zero.

\subsection*{(b) The self-consistent condition}

Let $\mathbf e_i$ be the crystal axes of a grain. For random orientations $\langle\mathbf e_i\mathbf e_i^{T}\rangle$ is isotropic with trace one, so it equals one third of the unit matrix. Define
\begin{equation}
m=\frac13\sum_i\frac1{s_i+2s},\qquad
\langle(\mathsf S+2s)^{-1}\rangle=m\,\mathsf 1 .
\end{equation}
Equation (\ref{field}) gives $\langle\mathbf F\rangle=3sm\mathbf E_0$. With $\mathsf S(\mathsf S+2s)^{-1}=\mathsf 1-2s(\mathsf S+2s)^{-1}$, the mean current is
\begin{equation}
\langle\mathsf S\mathbf F\rangle=3s(1-2sm)\mathbf E_0 .
\end{equation}
The definition of $s$ demands $3s(1-2sm)=s\,(3sm)$, hence $3sm=1$. Because $(s_i-s)/(s_i+2s)=1-3s/(s_i+2s)$, and $\sum_i1/(s_i+2s)=3m$, summation over $i$ gives $3-9sm=0$, that is
\begin{equation}
\boxed{\;\sum_{i=1}^{3}\frac{s_i-s}{s_i+2s}=0\;} \label{sc}
\end{equation}
Equivalently, the mean interior field equals $\mathbf E_0$ and the mean dipole vanishes. The approximation is to replace the particular neighbours of each grain by a uniform medium, and its shape by a sphere.

\subsection*{(c) The root}

Call the left side of (\ref{sc}) $f(s)$. Each term has derivative
\begin{equation}
\frac{-(s_i+2s)-2(s_i-s)}{(s_i+2s)^2}=-\frac{3s_i}{(s_i+2s)^2}<0 .
\end{equation}
Since $f$ falls continuously from $3$ at $s=0$ to $-3/2$ as $s\to\infty$, it has one positive zero. For $(a,b,b)$, multiply by $(a+2s)(b+2s)$:
\begin{align}
0&=(a-s)(b+2s)+2(b-s)(a+2s)\nonumber\\
&=ab+2as-bs-2s^2+2ab+4bs-2as-4s^2\nonumber\\
&=3ab+3bs-6s^2 .
\end{align}
Division by $-3$ gives
\begin{equation}
2s^2-bs-ab=0,\qquad s=\frac{b+\sqrt{b^2+8ab}}4 . \label{root}
\end{equation}
The data give $s=(1\pm\sqrt{81})/4$ S/cm, so the roots are $2.5$ and $-2$ S/cm. The positive one is physical:
\begin{equation}
s=2.5\ \text{S/cm}\quad(2.25\times10^{12}\ \text{s}^{-1}\text{ in Gaussian units}).
\end{equation}
Substitution confirms it: $7.5/15+2(-1.5/6)=0$.

For $a=b$ the root is $b$. For $a=b(1+\delta)$ with small $\delta$, expansion of the square root gives $s/b=1+\delta/3-2\delta^2/27+\dots$: the arithmetic mean, lowered at second order. For $a\gg b$, $s\simeq\sqrt{ab/2}$. In this approximation a very good axis cannot carry the current alone: at fixed $a$, $s$ vanishes with $b$. For $a\to0$, with two conducting axes left, $s\to b/2$.

Differentiating (\ref{root}) at fixed $b$ gives $(4s-b)\,\partial s/\partial a=b$, so
\begin{equation}
\frac{\partial\ln s}{\partial\ln a}=\frac{ab}{s(4s-b)}
=\frac{10}{2.5\times9}=0.44 .
\end{equation}
Scaling $a$ and $b$ together scales $s$ by the same factor, so the two logarithmic sensitivities add to one. The sensitivity to $b$ is $0.56$: a small relative change of the two poor conductivities matters slightly more than the same relative change of the good one.

\subsection*{(d) Fields inside the grains}

From (\ref{field}), the ratio of interior to applied field along axis $i$ is $3s/(s_i+2s)$:
\begin{equation}
\frac{7.5}{10+5}=0.50\ \text{(good axis)},\qquad
\frac{7.5}{1+5}=1.25\ \text{(poor axes)} .
\end{equation}
Their mean over the three axes is one. Along the good axis the grain conducts better than its surroundings, and the charge at its surface opposes the applied field.

A relation without the sphere approximation follows from linearity. Write $\mathbf E(\mathbf r)=\mathsf A(\mathbf r)\langle\mathbf E\rangle$, so $\langle\mathsf A\rangle=\mathsf1$. With $\mathbf u$ the local good axis, $\mathsf S=b\mathsf1+(a-b)\mathbf u\mathbf u^T$. The trace of $s\mathsf1=\langle\mathsf S\mathsf A\rangle$ is
\begin{equation}
3s=3b+(a-b)g,\qquad g=\langle\mathbf u\cdot\mathsf A\mathbf u\rangle . \label{identity}
\end{equation}
Here $g$ is the mean field factor along the good axis. For $g=0.50$ this returns $s=1+9(0.50)/3=2.5$ S/cm.

\subsection*{(e) Bounds and comparison with a resolved grain structure}

Take a large periodic sample with mean field $\mathbf E_0$, and add to the true field a trial gradient field $\mathbf h$ of zero mean. Then
\begin{equation}
\langle(\mathbf E+\mathbf h)\cdot\mathsf S(\mathbf E+\mathbf h)\rangle
=\langle\mathbf E\cdot\mathbf J\rangle+2\langle\mathbf h\cdot\mathbf J\rangle
+\langle\mathbf h\cdot\mathsf S\mathbf h\rangle .
\end{equation}
Integration by parts and $\nabla\cdot\mathbf J=0$ remove the middle term. They also give $\langle\mathbf E\cdot\mathbf J\rangle=\mathbf E_0\cdot\langle\mathbf J\rangle=sE_0^2$. The last term is not negative, so any trial field gives an upper bound. The uniform trial field gives $s\le(a+2b)/3$.

Likewise, add to the true current a divergence-free current $\mathbf k$ of zero mean. In $\langle(\mathbf J+\mathbf k)\cdot\mathsf S^{-1}(\mathbf J+\mathbf k)\rangle$ the cross term $2\langle\mathbf k\cdot\mathbf E\rangle$ vanishes. A uniform trial current then gives $1/s\le(1/a+2/b)/3$. Together,
\begin{equation}
\frac{3}{0.1+2}=1.43\ \text{S/cm}\ \le s\le\ \frac{12}{3}=4.00\ \text{S/cm}.
\end{equation}
The self-consistent value lies inside, but the interval is wide, so these bounds alone say little about the accuracy of the approximation.

A sharper comparison solves Ohm's law numerically in periodic Voronoi polycrystals, where each grain is the region nearest to one randomly placed seed. Three samples of 100 grains, each averaged over three field directions, give a mean of 2.51 S/cm on both a $27^3$ and a $45^3$ grid. On the finer grid the samples range from 2.49 to 2.55 S/cm. The mean differs from 2.5 S/cm by less than this spread, so the calculation does not resolve an error of the approximation for this structure and anisotropy. With so few samples an error of a few percent remains possible, and nothing is established for other structures or larger contrasts.

\subsection*{(f) Elongated grains and a single layer}

\emph{Elongated grains.} Write the current as $s\mathbf E$ plus $(\mathsf S-s)\mathbf F$ inside the grain. Then $\nabla\cdot\mathbf J=0$ is the electrostatic problem, in Gaussian form, of a body with polarization $\mathbf P=(\mathsf S-s)\mathbf F/(4\pi s)$.

A uniformly polarized ellipsoid has a uniform interior field. To see this, consider a uniformly charged shell between similar concentric ellipsoids. A narrow double cone from an interior point cuts it in two pieces of equal radial thickness, whose forces cancel. Removing outer shells therefore leaves the field at an interior point unchanged. With scaling, the field of a solid charged ellipsoid obeys $\mathbf G(t\mathbf r)=t\mathbf G(\mathbf r)$; being smooth at the centre, it is linear in $\mathbf r$. Two opposite charged ellipsoids, slightly displaced, then give a uniform field $-4\pi N_iP_i$ along axis $i$. Gauss's law gives $\sum_iN_i=1$. Hence
\begin{equation}
F_i=E_{0i}-N_i\frac{s_i-s}{s}F_i
=\frac{sE_{0i}}{s+N_i(s_i-s)} .
\end{equation}
For a spheroid of aspect ratio $\eta$, summing the field of the surface charge at the centre gives
\begin{equation}
N_1=\eta\int_0^1\frac{\zeta^2\,d\zeta}{[1+(\eta^2-1)\zeta^2]^{3/2}},
\end{equation}
where $\zeta$ is the height divided by the half-length. This is $1/3$ for a sphere and $0.174$ for $\eta=2$; the other two factors are $(1-N_1)/2$. The condition $\langle\mathbf J\rangle=s\langle\mathbf F\rangle$ becomes $\sum_i(s_i-s)/[s+N_i(s_i-s)]=0$. Its root is $s=2.83$ S/cm, 13\% above the value for spheres. The size of this rise is uncertain: with unequal $N_i$ the mean interior field no longer equals $\mathbf E_0$, so the condition used is a choice. At this root the mean interior field is $1.14\,\mathbf E_0$; demanding $\langle\mathbf F\rangle=\mathbf E_0$ instead gives 1.79 S/cm, and $\langle\mathbf J\rangle=s\mathbf E_0$ gives 3.45 S/cm, so even the sign of the change depends on the choice. Numerical solutions for periodic samples with grains of about this mean elongation, on a $27^3$ grid, give a rise of only about 6\%.

\emph{One flat layer.} If grains are much wider than the film is thick, $J_z=0$ and the in-plane resistivity block governs the current. For a good axis at cosine $c$ to the film normal, its inverse has principal values $b$ and
\begin{equation}
\sigma(c)=\left[\frac{c^2}{b}+\frac{1-c^2}{a}\right]^{-1},
\end{equation}
with $c$ uniform on $[0,1]$. Repeating (a) for a disc, the dipole potential is $\mathbf p\cdot\mathbf r/r^2$. The boundary conditions become $\mathbf F=\mathbf E_0-\mathbf p/R^2$ and $\mathsf S\mathbf F=s(\mathbf E_0+\mathbf p/R^2)$, so $\mathbf F=2s(\mathsf S+s)^{-1}\mathbf E_0$. The averaging of (b) then gives
\begin{equation}
\frac{b-s}{b+s}+\int_0^1\frac{\sigma(c)-s}{\sigma(c)+s}\,dc=0 ,
\end{equation}
whose root is $s=1.73$ S/cm, 31\% below the thick-film value. Numerical solutions for two-dimensional Voronoi samples give about 1.77 S/cm, some 3\% higher. This is a limiting case; the film in (g) is ten grains thick.

\subsection*{(g) Grain boundaries and a real oxide}

In SI form, let $q$ be the elementary charge, $\varepsilon$ the permittivity and $V_b$ the barrier in volts. Full depletion to a distance $w$ on each side gives, from Poisson's equation, $V_b=qnw^2/(2\varepsilon)$. At a fraction $y$ of the way from the depletion edge to the boundary the barrier energy is $qV_by^2$. With Boltzmann statistics and fixed mobility, the local resistivity rises by $\exp(vy^2)$, where $v=qV_b/k_BT$. At this density Boltzmann statistics requires a heavy carrier; a density-of-states mass of about five electron masses is assumed. With one electron mass the carriers would be degenerate and the estimates below would not apply. The boundary thus adds the resistance of an extra grain length
\begin{equation}
\ell=2w\int_0^1\left(e^{vy^2}-1\right)dy,\qquad
\text{reduction factor}=\frac{1}{1+\ell/d},
\end{equation}
for one boundary per grain length $d$. If all principal conductivities are reduced alike, so is $s$.

At 0.05 eV, $w=3.3$ nm and $\ell=8.5$ nm; the factor is 0.85 and $s$ becomes 2.1 S/cm. At 0.10 eV, $w=4.7$ nm and $\ell=61$ nm; the factor is 0.45 and $s$ becomes 1.1 S/cm. These are order-of-size estimates, and they understate the loss. Carriers left in the depletion layer partly cancel the donor charge and widen the layer: Poisson's equation with Boltzmann carriers gives $\ell=14$ and $77$ nm, and factors of 0.78 and 0.39. Series addition also leaves out the depleted layers parallel to the current. For cubic grains of isotropic conductivity with full depletion, and the barrier energy at each point set by the nearest face, including them lowers the factors from 0.85 and 0.45 to about 0.78 and 0.40, so the two corrections are of similar size. Applied together they give about 0.67 and 0.33. Finally, the donors are on average 2.7 nm apart, not much less than $w$, so a smooth space charge is itself a rough model.

The inputs are rough values in the regime of strongly reduced rutile TiO$_2$, which conducts best along its $c$ axis; the tenfold anisotropy is stronger than is typical of rutile at room temperature. They correspond to mobilities $s_i/(qn)$ of 1.2 and 0.12 cm$^2$/Vs, and an effective 0.31 cm$^2$/Vs. With five electron masses these mobilities imply nominal mean free paths of 0.19 and 0.02 nm, shorter than the Ti--Ti spacing of about 0.3 nm. The band picture and its density-of-states mass are therefore only nominal; such low mobilities point to polaron transport. The permittivity of rutile is also anisotropic, so $w$ depends on the orientation of the boundary. Real films can break the assumptions of clean boundaries and random orientation. A 0.10 eV barrier lowers the result by 55\% or more, a larger change than either of those found in (f). Texture can matter as much: if every good axis stood normal to the film, the in-plane conductivity would be 1 S/cm. The value 2.5 S/cm is therefore a result for ideal contacts and random grains, not a prediction for a particular film. Further estimates are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
principal conductivities: 10.0, 1.0, 1.0 S/cm
roots of the equation: -2.0000, 2.5000 S/cm
effective conductivity: 2.5000 S/cm
effective conductivity, Gaussian: 2.2469e+12 s^-1
root from averaged tensors: 2.500000 S/cm
field factor along good axis: 0.5000 (no unit)
field factor across good axis: 1.2500 (no unit)
harmonic and arithmetic means: 1.4286, 4.0000 S/cm
log sensitivity to good axis: 0.4444 (no unit)
log sensitivity to poor axes: 0.5556 (no unit)
Voronoi samples and grains in each: 3, 100
Voronoi mean, 27^3 grid: 2.508 S/cm
Voronoi mean, 45^3 grid: 2.510 S/cm
Voronoi lowest and highest, 45^3: 2.490, 2.549 S/cm
Voronoi field factor, good axis: 0.503 (no unit)
grain size and film thickness: 50, 500 nm
temperature: 300 K; thermal energy: 25.85 meV
rough carrier density: 5.0e+19 cm^-3
rough relative permittivity: 100 (no unit)
rough density-of-states mass: 5.0 electron masses
mobility along, across: 1.248, 0.1248 cm2/Vs
effective mobility: 0.312 cm2/Vs
barrier 0.05 eV at 300 K: width 3.32 nm, extra length 8.5 nm, factor 0.854
barrier 0.05 eV at 350 K: width 3.32 nm, extra length 6.5 nm, factor 0.884
  estimate with this barrier, 300 K: 2.14 S/cm
barrier 0.10 eV at 300 K: width 4.70 nm, extra length 61.1 nm, factor 0.450
barrier 0.10 eV at 350 K: width 4.70 nm, extra length 39.2 nm, factor 0.561
  estimate with this barrier, 300 K: 1.12 S/cm
depolarization factor, aspect 2: 0.1736
conductivity with elongated grains: 2.825 S/cm
conductivity of one flat grain layer: 1.729 S/cm
rough activation energy: 0.03 eV
bulk activation factor, 300 to 350 K: 1.180 (no unit)
density / effective density of states: 0.178
barrier tunnelling energy scale: 5.87 meV
nominal mean free path, good axis: 0.185 nm
applied field: 100 V/cm; drop per grain: 0.50 mV
Joule power per film area: 1.25 W/cm2
\end{verbatim}
